Dean–Martin eigenvalue counting: the adjacent-block assumption

Statement

Let D be a real symmetric dynamical matrix divided into N × N blocks. Its diagonal blocks are A_i, the block in row i−1 and column i is B_i, and all blocks further from the diagonal vanish. With λ = ω², and λ standing for λ times the unit matrix where it is subtracted from a block, define

U_1 = A_1 − λ, U_i = A_i − λ − B_iᵀ U_(i−1)⁻¹ B_i.

If U_1 … U_(N−1) are invertible, the number of eigenvalues of D below λ equals the total number of negative eigenvalues of all U_i.

The assumption examined is that a block couples to adjacent blocks alone. Take a chain of planes with masses m_i, one displacement per plane and nearest-plane springs K > 0. Add springs κ ≥ 0 between planes two apart. To first order in κ, the eigenvalue of a mode u of the original chain rises by

δλ = κ Σ_i (u_(i+2) − u_i)², with Σ_i m_i u_i² = 1.

A recursion that omits κ therefore never counts too few modes, but it can count too many.

Where the assumption enters

Write D − λ = [[U_1, C], [Cᵀ, R]] and P = [[1, −U_1⁻¹C], [0, 1]]. Then Pᵀ(D − λ)P has the diagonal blocks U_1 and R − CᵀU_1⁻¹C, and zeros elsewhere. By Sylvester's law of inertia the number of negative eigenvalues is unchanged. Since C = (B_2, 0, …, 0), the subtraction alters one block, turning A_2 − λ into U_2. The remainder is again block tridiagonal, and repetition proves the theorem.

If block 1 also couples to block 3 through F, then C = (B_2, F, 0, …). The subtraction now adds −B_2ᵀU_1⁻¹F to block (2,3) and −FᵀU_1⁻¹F to block (3,3). The recursion lacks both terms.

The first correction

Put v_i = √m_i u_i, so that vᵀv = 1, and write the full matrix as D + κW. The rows of Dv = λv fix v from its first component, so each λ is simple. Differentiating the eigenvalue equation with respect to κ and multiplying by vᵀ gives dλ/dκ = vᵀWv at κ = 0. This is twice the energy of the added springs at unit stiffness, Σ_i (u_(i+2) − u_i)². Because W is positive semidefinite, the min–max theorem forbids any eigenvalue to fall when κ is added.

Size in a GaAs/AlAs superlattice

The model is a free-ended chain of alternating As and cation planes. An assumed draw of random thicknesses gives 1 GaAs, 3 AlAs, 2 GaAs, 1 AlAs and 1 GaAs monolayers, starting with As. The masses are 69.723 (Ga), 26.982 (Al) and 74.922 (As) amu.

One K is assumed throughout. In bulk GaAs the zone-centre optical mode of this chain has ω² = 2K(1/m_Ga + 1/m_As). The springs κ stay unstretched in it, so the compiled LO value of 293 cm⁻¹ (Han 2011) fixes K for any κ.

For an assumed κ/K = 0.05, the highest mode, at 389.7 cm⁻¹ without κ, shifts as follows:

first-order formula: 1.64 cm⁻¹
full diagonalisation: 1.66 cm⁻¹

The two agree within a tenth. With λ set halfway through the first-order shift, the recursion without κ counts 16 modes below λ, while the full matrix has 15. The error is one mode.

Grouping the planes in pairs makes the full matrix block tridiagonal again, and the theorem then applies with κ included.